# Diffusiophoretic slip in a gradient of a symmetric electrolyte, part 2

A charged silica sphere lies in a potassium hydroxide gradient rising toward a wafer, with no applied voltage. We seek its velocity. The opening gave 8.2 µm/s away from the wafer for hydrochloric acid at the same zeta potential and relative gradient.

Consider first a no-slip wall at $y=0$, with liquid in $y>0$ and $x$ along the wall. Ions of charge $\pm ze$ have diffusivities $D_\pm$ and, outside the double layer, common number density $n(x)$, with $n'=dn/dx$. Permittivity $\varepsilon$, viscosity $\eta$ and temperature $T$ are uniform. The potential is $V(x)+\psi(x,y)$, where $\psi$ vanishes outside the layer; $E=-dV/dx$ and $\zeta=\psi(x,0)$. Tildes denote units of $kT/(ze)$. The charge density is $\rho$, the tangential velocity $u$, and the pressure $p$, equal to $p_0$ just outside the layer. Define

$$
\beta=\frac{D_+-D_-}{D_++D_-},\qquad
\kappa^2=\frac{2nz^2e^2}{\varepsilon kT},\qquad
U_0=\frac{\varepsilon}{\eta}\left(\frac{kT}{ze}\right)^2 .
$$

The Debye length $\lambda=1/\kappa$ is much smaller than $\ell=n/|n'|$.

With no bulk current, part (a) holds, and the salt diffusivity is $2D_+D_-/(D_++D_-)$:

$$
E=\frac{kT}{ze}\,\beta\,\frac{n'}{n}.
$$

A "PNP test" checked (a) numerically between reservoirs of density ratio 3.

Lemma 2:

$$
n_\pm=n\,e^{\mp\tilde\psi},\qquad
\frac{\partial\tilde\psi}{\partial y}=-2\kappa\sinh\frac{\tilde\psi}{2},\qquad
p=p_0+2nkT(\cosh\tilde\psi-1).
$$

Lemma 3:

$$
\eta\frac{\partial^2u}{\partial y^2}=2kT\,n'(\cosh\tilde\psi-1)-\rho E.
$$

Here the part of $\partial p/\partial x$ due to $\partial\tilde\psi/\partial x$ has cancelled against the force of the layer's own tangential field, even if $\zeta$ varies. At fixed wall charge, $d\tilde\zeta/d\ln n=-\tanh(\tilde\zeta/2)$.

Two results remain to be proved. Part (b) gives the liquid's velocity just outside the layer, relative to the wall:

$$
u_s=-U_0\left[\beta\tilde\zeta+4\ln\cosh\frac{\tilde\zeta}{4}\right]\frac{n'}{n}.
$$

The first term is electroosmotic (electrophoretic for a particle), the second chemiosmotic.

Part (c) concerns a rigid, non-conducting, freely suspended sphere of radius $a$ and uniform $\zeta$ in unbounded liquid at rest, with $\lambda\ll a\ll\ell$. If excess ion fluxes in its layer and ion transport by the outer flow are negligible, its velocity is

$$
\mathbf U=U_0\left[\beta\tilde\zeta+4\ln\cosh\frac{\tilde\zeta}{4}\right]\nabla\ln n .
$$

### Proof of part (b)

Write $u=u_E+u_C$, where $u_E$ is driven by $-\rho E$ and $u_C$ by the term in $n'$. Both vanish at the wall, and the slopes of both vanish outside the layer.

*Electric part.* Poisson's equation $\rho=-\varepsilon\,\partial_y^2\psi$ gives $\eta\,\partial_y^2u_E=\varepsilon E\,\partial_y^2\psi$. One integration gives $\eta\,\partial_yu_E=\varepsilon E\,\partial_y\psi$, without a constant because both slopes vanish outside. A second integration from the wall gives

$$
u_E(y)=\frac{\varepsilon E}{\eta}(\psi-\zeta)\;\longrightarrow\;-\frac{\varepsilon\zeta E}{\eta}
=-U_0\,\beta\tilde\zeta\,\frac{n'}{n}.
$$

*Chemiosmotic part.* Since $\cosh\tilde\psi-1=2\sinh^2(\tilde\psi/2)$, integrating from $y$ to the outside gives

$$
\frac{\partial u_C}{\partial y}=-\frac{4kTn'}{\eta}\int_y^\infty\sinh^2\frac{\tilde\psi}{2}\,dy'.
$$

Take the potential as the variable, with $dy'=-d\tilde\psi/[2\kappa\sinh(\tilde\psi/2)]$. The minus sign reverses the limits:

$$
\int_y^\infty\sinh^2\frac{\tilde\psi}{2}\,dy'=\frac1{2\kappa}\int_0^{\tilde\psi(y)}\sinh\frac s2\,ds
=\frac1\kappa\left(\cosh\frac{\tilde\psi}{2}-1\right).
$$

Now integrate the slope from the wall, with the same change of variable:

$$
u_C(y)=-\frac{4kTn'}{\eta\kappa}\,\frac1{2\kappa}\int_{\tilde\psi(y)}^{\tilde\zeta}\frac{\cosh(s/2)-1}{\sinh(s/2)}\,ds .
$$

The integrand is $2\sinh^2(s/4)/[2\sinh(s/4)\cosh(s/4)]=\tanh(s/4)$, whose integral is $4\ln\cosh(s/4)$. The prefactor then becomes $8kTn'/(\eta\kappa^2)$, and inserting $\kappa^2$ turns it into $4U_0n'/n$. Hence

$$
u_C(y)=-4U_0\frac{n'}{n}\ln\frac{\cosh(\tilde\zeta/4)}{\cosh(\tilde\psi/4)}
\;\longrightarrow\;-4U_0\frac{n'}{n}\ln\cosh\frac{\tilde\zeta}{4}.
$$

The sum of the two limits is (b). $\square$

The force behind this flow is what the cancellation in Lemma 3 leaves of the pressure gradient, namely its part at fixed $\tilde\psi$. At a given potential the excess pressure is higher where the salt is denser, so this force pushes the liquid toward the dilute side whatever the sign of the charge. At a given height the excess pressure need not be higher there: on a wall of fixed charge it is unchanged at the wall itself and lower everywhere above it, because the layer is thinner, and the tangential field inside the layer more than makes up for this.

The slip was tested from numerical solutions of the Poisson–Boltzmann equation at densities 0.3 % below and above a central one. Their differences gave the tangential force, with the pressure taken from the electric stress, and this force was integrated. For $\tilde\zeta=-1.946$, $\beta=-0.452$ and fixed wall charge, the slip was −1.33557 in units of $U_0n'/n$, as the formula gives. At a height of one Debye length the velocity was −0.97652, against −0.97651. Runs at fixed charge and at fixed potential, with $\tilde\zeta=-1.946$ and 3, and with $\beta=-0.452$ and 0, differed from the formula by at most $5.3\times10^{-6}$ in the same units. The runs at $\beta=0$ test the chemiosmotic part alone.

### Proof of part (c)

Let $G$ be the far gradient of $\ln n$, along the polar axis. Since $aG\ll1$, $n$ varies little over the sphere. It obeys Laplace's equation outside the layer, and $\partial_rn=0$ at $r=a$. With $n_0$ the undisturbed density at the centre,

$$
n=n_0\left[1+G\left(r+\frac{a^3}{2r^2}\right)\cos\theta\right],
$$

whose radial slope is proportional to $1-a^3/r^3$. The field remains $\beta(kT/ze)\nabla\ln n$, which satisfies zero current everywhere. At the surface the tangential gradient of $\ln n$ is $-\tfrac32G\sin\theta$. With $F=\beta\tilde\zeta+4\ln\cosh(\tilde\zeta/4)$, part (b) gives the slip

$$
u_\theta^{\rm slip}=\tfrac32\,U_0FG\sin\theta .
$$

Consider the outer flow, in the frame where the distant liquid is at rest,

$$
v_r=U\frac{a^3}{r^3}\cos\theta,\qquad v_\theta=\frac U2\frac{a^3}{r^3}\sin\theta .
$$

It is the gradient of $-Ua^3\cos\theta/(2r^2)$, a solution of Laplace's equation. It is therefore incompressible and satisfies the Stokes equations with uniform pressure. Its stress falls as $r^{-4}$, so it carries no force through a distant sphere. That is required, because the particle and its layer are neutral together. At $r=a$ the radial velocity is $U\cos\theta$, as for a sphere moving at $U$. The tangential velocity is $\tfrac12U\sin\theta$, while the solid has $-U\sin\theta$. The slip of this flow is the difference, $\tfrac32U\sin\theta$. It matches the required slip if $U=U_0FG$. $\square$

### Signs, limits and reversal

The chemiosmotic term is even in $\zeta$ and drives a particle up the gradient. The electrophoretic term does so when $\beta\zeta>0$. For small $s$, $\ln\cosh s\approx s^2/2$, so the chemiosmotic factor tends to $\tilde\zeta^2/8$, and at weak charge the electrophoretic term wins unless $\beta=0$. For large $|\tilde\zeta|$ the factor approaches $|\tilde\zeta|-4\ln2$.

The sum $F$ has the slope $\beta+\tanh(\tilde\zeta/4)$, which increases with $\tilde\zeta$, so $F$ is convex. Because $|\beta|<1$, it rises without bound on both sides. For $\beta\ne0$ it therefore has one zero besides $\tilde\zeta=0$, on the side where $\beta\tilde\zeta<0$. For small $\beta$ this zero lies near $\tilde\zeta=-8\beta$. For sodium chloride, with $\beta=-0.212$, that estimate gives 1.70, or 44 mV; the full equation gives +45.0 mV. A less strongly charged positive particle moves down the gradient, and a more strongly charged one moves up.

### A particle in a rinse after polishing

The inputs are rough typical values for an oversized silica agglomerate in potassium hydroxide at 298 K: $\zeta=-50$ mV, $a=500$ nm, and a local concentration of 1.0 mM. The concentration falls linearly by 1.0 mM over 50 µm, from the wafer outward, so $G=0.0200$ µm⁻¹ toward the wafer. The diffusivities are $2.0\times10^{-5}$ cm²/s for K⁺ and $5.3\times10^{-5}$ cm²/s for OH⁻. Then

$$
\beta=\frac{2.0-5.3}{2.0+5.3}=-0.452,\qquad
\tilde\zeta=\frac{-50}{25.69}=-1.946 .
$$

The diffusion field is $-0.452\times25.69\ \text{mV}\times0.0200\ \mu\text{m}^{-1}$, or −2.32 V/cm; it points away from the wafer and drives the negative particle toward it. With a relative permittivity of 78 and a viscosity of 0.89 mPa s, $U_0=512$ µm²/s, and $U_0G=10.24$ µm/s. The two parts are

$$
10.24\times0.8797=9.01\ \mu\text{m/s},\qquad
10.24\times0.4558=4.67\ \mu\text{m/s}.
$$

Their sum is 13.7 µm/s, or $1.37\times10^{-3}$ cm/s, toward the wafer. The value in cm/s listed in the numerical output is a hundred times too large, through a wrong conversion factor; the value in µm/s is right.

In hydrochloric acid $\beta=+0.646$. At the same $\zeta$ and $G$ the electrophoretic part becomes −12.9 µm/s, while the chemiosmotic part keeps its 4.67 µm/s. The sum is the −8.2 µm/s of the opening. This comparison isolates the ions: real silica loses charge in acid.

### What the model leaves out

*Surface conduction.* The excess ions in the layer also carry fluxes, which weaken or strengthen the gradients around the sphere. Let $\mu_\pm=\ln n\pm zeV/kT$. The far gradients are $g_\pm=(1\mp\beta)G$. Write the excess flux of ion $i$ as $-D_in\sum_jM_{ij}\nabla_s\mu_j$, where

$$
M_{ij}=\int_0^\infty\left(e^{-s_i\tilde\psi}-1\right)\left(\delta_{ij}+\frac{w_j}{D_i}\right)dy,
\qquad s_\pm=\pm1,
$$

$$
w_j=U_0\left[\frac{s_j}{2}(\tilde\psi-\tilde\zeta)+2\ln\frac{\cosh(\tilde\zeta/4)}{\cosh(\tilde\psi/4)}\right].
$$

The first term in $M$ is diffusion and drift. The second is transport by the flow found above, since $n'/n=(\mu_+'+\mu_-')/2$ and $zeE/kT=-(\mu_+'-\mu_-')/2$ turn that flow into $-\sum_jw_j\mu_j'$.

Outside the layer $\mu_i=(g_ir+c_ia^3/r^2)\cos\theta$, apart from a constant. Its surface value is $aA_i\cos\theta$ with $A_i=g_i+c_i$, and its radial slope is $(3g_i-2A_i)\cos\theta$. The flux entering the layer must equal the surface divergence of the excess flux, and $\nabla_s^2\cos\theta=-2\cos\theta/a^2$. Thus $3g-2A=2MA/a$, or

$$
A=\tfrac32\left(1+M/a\right)^{-1}g .
$$

Here $a/\lambda=52.1$, and the rows of $M/a$ are $(0.0719,-0.0045)$ for K⁺ and $(-0.0017,-0.0229)$ for OH⁻. Solving gives $A_+=1.357$ and $A_-=0.563$ in units of $\tfrac32G$. Half their sum, 0.960, multiplies the chemiosmotic factor. Half of $A_--A_+$, which is −0.397, replaces $\beta$. The total factor falls from 1.336 to $0.397\times1.946+0.960\times0.4558=1.210$, a change of −9.4 %. Most of the loss appears in the electric slip at the surface, but its main cause is not the diffusion field. The excess cations carried along the layer set up a local field around the sphere even when $\beta=0$. Splitting the far gradients into $(1,1)G$ and $(-\beta,\beta)G$ shows this: the part that remains at $E=0$ loses 0.094, and the part proportional to $E$ loses only 0.031.

*Curvature.* For low $\zeta$ the electrophoretic part can be computed with a layer of finite thickness. Let $\hat{\mathbf v}$ be the Stokes flow of a sphere translating at unit velocity. The reciprocal theorem gives $6\pi\eta aU$ as the electric force on the particle plus the integral of $\rho\,\mathbf E\cdot\hat{\mathbf v}$ over the liquid. The particle's charge balances that of the cloud, so

$$
6\pi\eta aU=-E\int\rho\,(1-W)\,dV,\qquad
W=\frac ar-\frac{a^4}{4r^4}+\frac{a^6}{4r^6}.
$$

Here $W$ is the angular mean of $\mathbf E\cdot\hat{\mathbf v}/E$ around an insulating sphere, and $\rho=-\varepsilon\kappa^2\zeta(a/r)e^{-\kappa(r-a)}$. The result lies 5.0 % below $\varepsilon\zeta E/\eta$, which takes about 0.45 µm/s from the 9.01 µm/s. Together the two corrections bring the speed to about 12 µm/s. The curvature correction to the chemiosmotic part has not been computed, and $|\tilde\zeta|$ near 2 is not low, so this is an estimate.

*Time and other motions.* Unless the rinse or the wafer maintains it, the gradient spreads in a time of order $(50\ \mu\text{m})^2/D$. With the salt diffusivity $2.90\times10^{-5}$ cm²/s this is 0.86 s. At a constant 13.7 µm/s the particle would cover roughly 12 µm in that time, with a Brownian spread of roughly 1 µm. The local gradient can fade several times sooner than this, and the drift is then considerably shorter. Settling, at 0.73 µm/s for a density excess of 1.2 g/cm³, is a small addition or subtraction, depending on how the wafer faces.

*The real rinse.* The size is the least typical input: single abrasive grains are often some tens of nanometres in radius, and an agglomerate of them is porous, whereas the calculation and the settling speed treat it as a solid non-conducting sphere. At 50 nm the ratio $a/\lambda$ would be 5.2, and the thin-layer result could not be relied on. The assumption of a single salt is also doubtful. Dissolved silica and carbon dioxide from the air replace hydroxide by slower anions. Near pH 11 carbon dioxide first forms divalent carbonate, which the symmetric-salt model does not cover; the cases below take monovalent anions. If these were as slow as K⁺, with $\zeta$ and $G$ unchanged, the electrophoretic part would vanish and the thin-layer speed would fall from 13.7 to 4.7 µm/s, before any correction for the finite thickness of the layer. Bicarbonate is slower still, with a diffusivity near $1.2\times10^{-5}$ cm²/s. With it as the only anion, and $\zeta$ and $G$ again unchanged, $\beta$ would be about $+0.25$. The two parts would then nearly cancel, and the thin-layer formula leaves a drift of about 0.3 µm/s away from the wafer. This remainder is smaller than the finite-layer corrections, which add to the reversed drift and bring it nearer 1 µm/s, so only its direction should be read from the formula. A still slower anion would make this reversed drift faster. Close to the wafer the liquid between the surfaces resists the approach, which the unbounded calculation omits. The result thus gives a direction and a size for the drift in a maintained gradient of potassium hydroxide alone, and does not say whether the particle sticks.

## Values computed for the example and the checks

```
temperature: 298.15 K; kT/e: 25.69 mV
relative permittivity: 78; viscosity: 0.89 mPa s
zeta: -50 mV; reduced zeta Z: -1.9461
particle radius: 500 nm; local KOH: 1.0 mM
KOH drop: 1.0 mM over 50 um
D(K+): 2.0e-05 cm2/s; D(OH-): 5.3e-05 cm2/s
beta for KOH: -0.4521; salt diffusivity: 2.90e-05 cm2/s
Debye length: 9.59 nm; radius/Debye length: 52.1
U0: 512.2 um2/s; grad ln n: 0.0200 1/um
diffusion field: -2.323 V/cm (positive = toward wafer)
electrophoretic factor beta*Z: 0.8797
chemiosmotic factor 4 ln cosh(Z/4): 0.4558
low-zeta estimate Z^2/8: 0.4734; sum of factors: 1.3356
electrophoretic velocity: 9.01 um/s
chemiosmotic velocity: 4.67 um/s
total velocity toward wafer: 13.68 um/s = 1.37e-01 cm/s
same zeta and gradient, other salts (um/s):
  KOH: D+ 2.0e-05, D- 5.3e-05 cm2/s, beta -0.452, electro +9.01, total +13.68
  NaCl: D+ 1.3e-05, D- 2.0e-05 cm2/s, beta -0.212, electro +4.23, total +8.90
  KCl: D+ 2.0e-05, D- 2.0e-05 cm2/s, beta +0.000, electro -0.00, total +4.67
  HCl: D+ 9.3e-05, D- 2.0e-05 cm2/s, beta +0.646, electro -12.88, total -8.21
reversal zeta in NaCl: +45.0 mV
PNP test, potential drop for ratio 3: -0.49659 kT/e; formula -0.49663
wall test, fixed charge: slip -1.33557; formula -1.33557
  there dZ/d ln n: 0.750; worst error, all cases: 5.3e-06
profile at one Debye length: -0.97652; formula -0.97651
neglected effects:
  M/a, row K+: 0.0719 -0.0045
  M/a, row OH-: -0.0017 -0.0229
  surface conduction changes total by -9.4 %
  curvature changes electrophoretic part by -5.0 % (low zeta)
  relative change of n over one radius: 1.0 %
  settling speed: 0.73 um/s (density excess 1.2 g/cm3)
  lifetime of unmaintained gradient: 0.86 s
  drift in that time at constant speed: 11.8 um
  Brownian spread in that time: 0.92 um
```
